# Planck–Larkin partition function of excitons: solution key

**Question.** Electrons and holes form a non-degenerate gas in a semiconductor. The bound-state sum of an exciton, $\sum_s s^2e^{y/s^2}$, diverges. Show that the scattering states compensate the divergence, derive the exciton density $n_x$, and evaluate it for a silicon model at 77 K and 300 K.

## Premises and conventions

1. Bands are isotropic and parabolic, with masses $m_e$, $m_h$, total mass $M=m_e+m_h$ and reduced mass $\mu=m_em_h/M$. Spin and valley degeneracies are $g_e$, $g_h$, and the electron–hole interaction is the same for all $g_eg_h$ combinations.
2. Write $\beta=1/k_BT$ and $\lambda_a=(2\pi\hbar^2\beta/m_a)^{1/2}$. Carrier energies are measured from the respective band edge, with chemical potentials $\mu_e$, $\mu_h$. The free-carrier densities are $n=g_ee^{\beta\mu_e}/\lambda_e^3$ and $p=g_he^{\beta\mu_h}/\lambda_h^3$.
3. The interaction is first taken smooth and of short range,
$$V(r)=-\frac{C\,e^{-r^2/D^2}}{\sqrt{r^2+b^2}},\qquad C=\frac{e^2}{4\pi\varepsilon_0\varepsilon}.$$
At the end $D\to\infty$ and $b\to0$, through values for which there is no bound or half-bound state at zero energy.
4. Of the interaction terms in the density expansion, the one with one electron and one hole is evaluated.

## (a) Reduction to the relative motion

In $\ln\Xi$, the term with one electron and one hole is the interacting two-particle trace minus the non-interacting one. The centre of mass contributes $\Omega/\lambda_M^3$ for a volume $\Omega$. Hence
$$\frac{\ln\Xi_{eh}}{\Omega}=\frac{g_eg_he^{\beta(\mu_e+\mu_h)}}{\lambda_M^3}\,\Delta
=np\,\frac{\lambda_e^3\lambda_h^3}{\lambda_M^3}\,\Delta,\qquad
\Delta=\mathrm{Tr}\left(e^{-\beta H}-e^{-\beta H_0}\right),$$
where $H=H_0+V$ describes the relative motion. Since $m_em_h/M=\mu$,
$$\frac{\lambda_e^3\lambda_h^3}{\lambda_M^3}=L^3,\qquad L^2=\frac{2\pi\hbar^2}{\mu k_BT}.$$
Applying $n\,\partial/\partial n$ gives the electron density of this term, $npL^3\Delta$. Applying $p\,\partial/\partial p$ gives the same hole density, so the term describes correlated pairs.

## (b) Beth–Uhlenbeck formula

In a large sphere of radius $R_0$, the radial states of angular momentum $l$ satisfy $kR_0-l\pi/2+\delta_l(k)=\pi\times$ integer. The potential therefore changes the density of states in $k$ by $\delta_l'(k)/\pi$. With $E=\hbar^2k^2/2\mu$ and bound levels $E_j<0$, counted with their degeneracy,
$$\Delta=\sum_je^{-\beta E_j}+\int_0^\infty\rho(E)\,e^{-\beta E}dE,\qquad
\rho(E)=\frac1\pi\sum_l(2l+1)\frac{d\delta_l}{dE}.$$

## (c) What the scattering states cancel

For the smooth, rapidly decaying $V$ in three dimensions, the Wigner–Kirkwood expansion at small $\beta$ is
$$\Delta=\frac1{L^3}\left[-\beta\int V\,d^3r+\frac{\beta^2}2\int V^2d^3r+O(\beta^3)\right]
=A_1\beta^{-1/2}+A_2\beta^{1/2}+O(\beta^{3/2}),$$
because $L^{-3}\propto\beta^{-3/2}$. **There is no term in $\beta^0$ and none in $\beta^1$.**

The corresponding high-energy expansion is $\rho=c_1E^{-1/2}+c_2E^{-3/2}+O(E^{-5/2})$. The integrals
$$\int_0^\infty E^{-1/2}e^{-\beta E}dE=\sqrt{\pi/\beta},\qquad
\int_0^\infty E^{-3/2}(e^{-\beta E}-1)\,dE=-2\sqrt{\pi\beta}$$
fix $c_1=A_1/\sqrt\pi$ and $c_2=-A_2/(2\sqrt\pi)$. Define
$$\rho_1=\rho-c_1E^{-1/2},\qquad \rho_2=\rho_1-c_2E^{-3/2}.$$

**Order $\beta^0$.** Removing $A_1\beta^{-1/2}$ from both sides and letting $\beta\to0$ gives
$$\sum_j1+\int_0^\infty\rho_1\,dE=0 .$$
This is Levinson's theorem for the sum over all $l$. Subtracting it from the Beth–Uhlenbeck formula and using the second integral above,
$$\Delta-A_1\beta^{-1/2}-A_2\beta^{1/2}=\sum_j(e^{-\beta E_j}-1)+\int_0^\infty\rho_2\,(e^{-\beta E}-1)\,dE .$$

**Order $\beta^1$.** The left side is $O(\beta^{3/2})$. Dividing by $\beta$ and letting $\beta\to0$ gives
$$\sum_jE_j+\int_0^\infty E\,\rho_2\,dE=0 .$$
The integral exists, since $E\rho_2$ behaves as $E^{-1/2}$ at small $E$ and as $E^{-3/2}$ at large $E$. The bound $|e^{-\beta E}-1|\le\beta E$ permits the limit under the integral.

Adding $\beta$ times this sum rule,
$$\boxed{\Delta=A_1\beta^{-1/2}+A_2\beta^{1/2}+\sum_jf(\beta E_j)+\int_0^\infty\rho_2\,f(\beta E)\,dE,\quad f(u)=e^{-u}-1+u}$$
The scattering states have thus supplied $-1+\beta E_j$ to each bound state.

**Check of signs and factors.** Take one dimension, $\hbar^2/2\mu=1$ and $V=-2/\cosh^2x$. There is one level, $E=-1$, and $\rho\,dE=-(2/\pi)\,dk/(1+k^2)$. The bound and continuum parts give
$$\Delta=e^\beta-e^\beta\,\mathrm{erfc}\sqrt\beta=e^\beta\,\mathrm{erf}\sqrt\beta=2\sqrt{\beta/\pi}+O(\beta^{3/2}),$$
again without $\beta^0$ and $\beta^1$. Here $c_1=0$, and the split reads
$$e^\beta\,\mathrm{erf}\sqrt\beta=2\sqrt{\frac\beta\pi}+(e^\beta-1-\beta)+\frac2\pi\int_0^\infty\frac{e^{-\beta k^2}-1+\beta k^2}{k^2(1+k^2)}\,dk .$$
At $\beta=$ 0.7 both sides equal 1.5370.

## (d) The Coulomb limit

For $D\to\infty$, $b\to0$ the levels become hydrogenic:
$$E_s=-\frac{E_b}{s^2},\qquad E_b=\frac{\mu C^2}{2\hbar^2},\qquad \text{degeneracy }\sum_{l=0}^{s-1}(2l+1)=s^2 .$$
With $y=E_b/k_BT$, compare the possible bound-state sums at large $s$:

- no subtraction: $s^2e^{y/s^2}\to\infty$, so the sum diverges;
- one subtraction: $s^2(e^{y/s^2}-1)\to y$, so the sum diverges;
- two subtractions: $s^2(e^{y/s^2}-1-y/s^2)\to y^2/(2s^2)$, so the sum converges.

**Convention.** The exciton part of $\Delta$ is the bound-state sum with the fewest subtractions that keep it finite in the Coulomb limit, namely $\sum_jf(\beta E_j)$. The other terms of the boxed formula are assigned to the interacting unbound carriers.

**The limit may be taken term by term.** Since $V(r)\ge-C/r$, the min–max principle places each level of $V$ no deeper than the hydrogenic level of the same rank. Conversely, in the span of any finite set of hydrogenic bound states, the matrix of $H$ tends to the hydrogenic one, so min–max also forces each level to its hydrogenic value. The function $f(-w)=e^w-1-w$ increases for $w>0$. Each term is therefore bounded by its hydrogenic counterpart, whose sum converges, and dominated convergence gives
$$\boxed{n_x=np\,L^3Z(y),\qquad Z(y)=\sum_{s=1}^\infty s^2\left[e^{y/s^2}-1-\frac y{s^2}\right]}$$
This is the Planck–Larkin result. The factor $g_eg_h$ is contained in $np$.

**Mass action.** The ratio $n_x/(np)=L^3Z$ depends on temperature but not on $n$ or $p$ separately. If electrons and holes are in mutual equilibrium across a gap $E_g$, then $\mu_e+\mu_h=-E_g$, and
$$np=n_i^2=\frac{g_eg_h}{\lambda_e^3\lambda_h^3}e^{-E_g/k_BT},\qquad n_x=n_i^2L^3Z .$$
Under these premises $n_x$ is independent of doping.

**Form for evaluation.** Expanding the exponential and exchanging the sums, which is allowed because all terms are positive,
$$Z(y)=\sum_{m=2}^\infty\frac{\zeta(2m-2)}{m!}\,y^m .$$

## (e) Numerical illustration

The silicon model uses the compiled static dielectric constant $\varepsilon=$ 11.7 (Ioffe Institute, 300 K) and an assumed isotropic reduced mass of 0.15 free-electron masses. Both are assumed to hold at the two temperatures. The carriers are excited, with given free densities $n=p=$ 10¹⁵ cm⁻³.

The model binding energy is $E_b=$ 14.9 meV. Summing the series for $Z$ through $m=20$ gives:

| Quantity | 77 K | 300 K |
|---|---|---|
| $y=E_b/k_BT$ | 2.25 | 0.577 |
| $L$ (nm) | 21.9 | 11.1 |
| $nL^3$ | 0.0106 | 0.00137 |
| $Z(y)$ | 8.02 | 0.313 |
| ground-state factor $e^y$ | 9.46 | 1.78 |
| $n_x$ (cm⁻³) | 8.46 × 10¹³ | 4.30 × 10¹¹ |
| $n_x/n$ | 0.0846 | 4.30 × 10⁻⁴ |

At both temperatures the whole compensated sum $Z$ is smaller than the uncompensated ground-state term $e^y$ alone. In this model, the exciton density at 77 K is 197 times that at 300 K for the same free-carrier densities.